# Vacancy–Dopant Attraction in Hafnia: Continuum Estimate and First Corrections

## What screening changes

Put an oxygen vacancy next to a trivalent dopant in hafnium dioxide and treat their charges as if they stood in empty space. At a separation of 0.22 nm the attraction comes out at 13 eV, and no gate-stack anneal could then separate the pair. If the electrons of the oxide are allowed to respond but its ions are held still, the attraction is 2.9 eV, but this leaves out the relaxation of the lattice around defects that sit at rest. With the full static permittivity, 22, it is 0.6 eV.

These notes derive that last number as the leading term of a large-distance analysis. They then find its first correction from short-range screening, from the electrodes and from an applied field. The arithmetic of 0.6 eV is sound, but its use at one bond length is uncertain by much more than its rounding.

## The charges that interact

A perfect hafnia crystal is described here by formal ions, Hf$^{4+}$ and O$^{2-}$. A defect's effective charge is the charge present on a site minus the charge normally there. In units of $e$, the elementary charge,

$$z_V=0-(-2)=+2,\qquad z_D=3-4=-1 .$$

The effective charges, and not the formal ones, enter the interaction for the following reason. Let $Q_V=-2$ and $Q_D=4$ be the normal charges on the two sites. The interaction energy is the part of the total energy that neither defect produces alone:

$$W=E_{\text{both}}-E_{\text{vacancy}}-E_{\text{dopant}}+E_{\text{perfect}} .$$

In a sum over ion pairs, every term that involves at most one of the two sites cancels from this combination. The term coupling the two sites contributes the factor

$$\begin{aligned}
&(Q_V+z_V)(Q_D+z_D)-(Q_V+z_V)Q_D\\
&\quad-Q_V(Q_D+z_D)+Q_VQ_D=z_Vz_D .
\end{aligned}$$

Without screening the energy is therefore $z_Vz_D\,C/d$, where $d$ is the separation and

$$C=\frac{e^2}{4\pi\varepsilon_0}=1.4400\ \text{eV nm}.$$

For $d=0.22$ nm this is $-13.09$ eV. The pair keeps a net charge of $+1$, so it still attracts a second dopant.

## The leading term

Assume a uniform, isotropic and linear dielectric of static relative permittivity $\varepsilon$. The static value is appropriate because both defects are at rest and the ions have time to respond. Gauss's law for the displacement field, $\oint\mathbf D\cdot d\mathbf A=q$, together with $\mathbf D=\varepsilon_0\varepsilon\mathbf E$, gives the field of a point charge:

$$E=\frac{q}{4\pi\varepsilon_0\varepsilon r^2}.$$

The work needed to build up the charges is $\int\!dV\int\mathbf E\cdot d\mathbf D$. In a linear medium $\mathbf E$ grows in proportion to $\mathbf D$, so the work is $\tfrac12\int\mathbf E\cdot\mathbf D\,dV$. Now write $\mathbf E=\mathbf E_1+\mathbf E_2$, where 1 is the vacancy and 2 the dopant. The squared fields are self-energies, which do not depend on the separation in a uniform medium. The cross term appears twice and cancels the factor one half:

$$W=\varepsilon_0\varepsilon\int\mathbf E_1\cdot\mathbf E_2\,dV .$$

Cut space into thin spherical shells centred on the vacancy. On a shell of radius $r$ the field $\mathbf E_1$ is radial and has constant size, so it can be taken outside the surface integral:

$$W=\varepsilon_0\varepsilon\int_0^\infty dr\,\frac{q_1}{4\pi\varepsilon_0\varepsilon r^2}\oint_r\mathbf E_2\cdot d\mathbf A .$$

The remaining factor is the dopant's flux through the shell. It is zero for $r<d$, where the shell does not enclose the dopant, and $q_2/(\varepsilon_0\varepsilon)$ for $r>d$. Hence

$$W=\frac{q_1q_2}{4\pi\varepsilon_0\varepsilon}\int_d^\infty\frac{dr}{r^2}=\frac{q_1q_2}{4\pi\varepsilon_0\varepsilon d}.$$

With $q_1=+2e$ and $q_2=-e$ the energy is negative, which means attraction. Define the binding energy as $B=-W$, measured from infinite separation:

$$B_0=\frac{2C}{\varepsilon d}=\frac Ad,\qquad A=\frac{2C}{\varepsilon}.$$

The numbers are

$$A=\frac{2(1.4400)}{22}=0.1309\ \text{eV nm},$$
$$B_0=\frac{0.1309}{0.22}=0.595\ \text{eV}=0.0219\ \text{hartree}.$$

Direct numerical integration of $\mathbf E_1\cdot\mathbf E_2$ over space also gives $W=-0.595$ eV.

At fixed temperature $W$ is a free energy, because the measured permittivity contains the thermal response of the lattice. A calculation of total energies at zero temperature therefore answers a slightly different question.

Since $B_0\propto1/(\varepsilon d)$, small changes obey $\delta B_0/B_0=-\delta\varepsilon/\varepsilon-\delta d/d$. At fixed distance, permittivities of 18 and 26 give 0.73 and 0.50 eV. At fixed permittivity, distances of 0.20 and 0.24 nm give 0.65 and 0.55 eV. Taken one at a time, uncertain inputs of this size move the result by roughly 0.1 eV; permittivity 18 together with 0.20 nm gives 0.80 eV, a shift of 0.2 eV.

## The first correction from short-range screening

### A response that depends on wavelength

A uniform permittivity assumes that the lattice can follow a field varying over any distance, however short. Ions cannot do this over less than about their own spacing. To describe the limitation, let the permittivity depend on the wavevector $k$. The potential of a charge $q$ is then

$$\phi(r)=\frac q{\varepsilon_0}\int\frac{d^3k}{(2\pi)^3}\,\frac{e^{i\mathbf k\cdot\mathbf r}}{k^2\,\varepsilon(k)} .$$

Long waves must see the static permittivity $\varepsilon$. Short waves are taken to see the electronic permittivity $\varepsilon_\infty$, for which the ions stay fixed; the weakening of the electrons' own response at still shorter wavelengths is left out. A simple function with both limits is

$$\frac1{\varepsilon(k)}=\frac1{\varepsilon_\infty}-\frac{\Delta}{1+k^2\lambda^2},\qquad
\Delta=\frac1{\varepsilon_\infty}-\frac1\varepsilon .$$

The length $\lambda$ marks where lattice screening sets in. This form is an illustrative model and has not been computed for hafnia.

Division by $k^2$ produces a product that splits into two known pieces:

$$\frac{1}{k^2(1+k^2\lambda^2)}=\frac1{k^2}-\frac1{k^2+\lambda^{-2}} .$$

The first piece transforms to $1/(4\pi r)$. The second transforms to the function $G$ that obeys $(-\nabla^2+\lambda^{-2})G=\delta(\mathbf r)$. Away from the origin $u=rG$ satisfies $u''=u/\lambda^2$, and the decaying solution is $u\propto e^{-r/\lambda}$. Close to the origin $G$ must approach $1/(4\pi r)$ to supply the delta function, so $G=e^{-r/\lambda}/(4\pi r)$. Together,

$$\begin{aligned}
\phi(r)&=\frac{q}{4\pi\varepsilon_0r}\left[\frac1{\varepsilon_\infty}-\Delta\left(1-e^{-r/\lambda}\right)\right]\\
&=\frac{q}{4\pi\varepsilon_0r}\left[\frac1\varepsilon+\Delta e^{-r/\lambda}\right].
\end{aligned}$$

The interaction energy is the dopant's charge times the vacancy's potential, so

$$B=\frac{2C}{d}\left[\frac1\varepsilon+\Delta e^{-d/\lambda}\right]
=B_0\left[1+\left(\frac{\varepsilon}{\varepsilon_\infty}-1\right)e^{-d/\lambda}\right].$$

### Why no power of $\lambda/d$ appears

One might expect the first correction to be of order $(\lambda/d)^2$, because the response expands in powers of $k^2$:

$$\frac{1}{k^2\varepsilon(k)}=\frac{1}{\varepsilon k^2}+\Delta\lambda^2-\Delta\lambda^4k^2+\dots$$

The constant transforms to a delta function at the origin, and each higher power of $k^2$ to derivatives of one. All of them vanish at $d>0$. In this model a long-wave expansion therefore finds no correction at any finite order, although the correction exists. It is exponentially small in $d/\lambda$, and it has to be obtained from the full function. The argument relies on $\varepsilon(k)$ being isotropic. In a crystal the term after $1/(\varepsilon k^2)$ generally depends on the direction of $\mathbf k$, even for cubic symmetry, and such a term transforms to a correction falling as $1/d^3$ whose sign depends on direction. On a simple cubic lattice of spacing $b$, for example, the lattice Green function differs from $1/(4\pi r)$ at large $r$ by $+0.020\,b^2/r^3$ along [100] and $-0.013\,b^2/r^3$ along [111].

### When the correction is small

The exponential carries a large prefactor. With the rough value $\varepsilon_\infty=4.5$,

$$\frac{\varepsilon}{\varepsilon_\infty}-1=\frac{22}{4.5}-1=3.89 .$$

The correction equals the leading term when $d=\lambda\ln3.89=1.36\,\lambda$. The continuum estimate thus needs $d$ to be several times $\lambda$. For $\lambda=0.10$ nm,

$$B=0.595\left(1+3.89\,e^{-2.2}\right)=0.85\ \text{eV},$$

an increase of 43% over $B_0$. With everything else fixed, $\lambda=0.05$ nm gives 0.62 eV and $\lambda=0.20$ nm gives 1.37 eV. In this model a screening length below one bond length can therefore leave the estimate intact or more than double it.

These values show sensitivity and are not bounds. The model's correction is positive because its lattice screens less at short distance. A discrete ionic lattice need not behave this way, because it can overscreen. In a rigid-ion fluorite model with simple pair potentials, treated in linear response (permittivity 7 to 9, no electronic polarisation), $1/\varepsilon(k)$ is already negative near 8 nm$^{-1}$. The interaction between extra charges on an oxygen site and a cation site lies 10 to 15% below the continuum value in the nearest shell and by a similar amount above it in the second. That model is not hafnia either, but it shows that neither the sign nor the large size of the correction found above is generic.

### The opposite limit

For $d\ll\lambda$ use $e^{-d/\lambda}=1-d/\lambda+\dots$ and $1/\varepsilon+\Delta=1/\varepsilon_\infty$:

$$B=\frac{2C}{\varepsilon_\infty d}-\frac{2C\Delta}{\lambda}+\dots$$

The leading term is the attraction with electronic screening alone, 2.91 eV here. The first correction does not depend on distance. For $\lambda=0.20$ nm, with $\Delta=0.177$, it equals $-2.5$ eV, and the two terms sum to about 0.4 eV, against the full 1.37 eV. The expansion fails because $d/\lambda=1.1$ is not small. At a bond length neither limit can be trusted without knowing $\lambda$.

## The first correction from the electrodes

Let the oxide fill the gap $L$ between two metal plates, with the pair at mid-film and its axis parallel to them. Return to the uniform permittivity. To keep the plates at fixed potential, each charge acquires images at distances $nL$ along the normal, with sign $(-1)^n$ for $n=\pm1,\pm2,\dots$ Each defect's attraction to its own images is unchanged when the defects separate along the film, so it drops out of the binding energy. What remains is

$$B_{\text{film}}=A\left[\frac1d+2\sum_{n=1}^{\infty}\frac{(-1)^n}{\sqrt{d^2+n^2L^2}}\right].$$

For $d\ll L$ expand each term:

$$\frac1{\sqrt{d^2+n^2L^2}}=\frac1{nL}-\frac{d^2}{2n^3L^3}+\dots$$

The sums needed are $\sum(-1)^n/n=-\ln2$ and $\sum(-1)^n/n^3=-0.902$. Therefore

$$B_{\text{film}}=A\left[\frac1d-\frac{2\ln2}{L}+0.902\,\frac{d^2}{L^3}+\dots\right].$$

Here the correction is a power law: relative to $B_0$ it is $-2\ln2\,(d/L)$. For $L=5$ nm it amounts to

$$-\frac{2(0.1309)(0.693)}{5}=-0.036\ \text{eV},$$

which leaves 0.559 eV. The full image sum gives the same values to this precision. For a pair at the middle of a 5 nm film the electrodes lower the binding by 6%, much less than the possible effect of short-range screening. The reduction grows near a plate and in thinner films. For the same orientation it is 11% at 1 nm from a plate, 22% at 0.5 nm, and 15% at the middle of a 2 nm film.

## The first correction from an applied field

A field $F$ that pulls the vacancy straight away from a fixed dopant changes the question. The vacancy's energy now falls without limit at large distance, so infinity no longer serves as a reference. The useful quantity is the barrier that the vacancy must cross. With the force $p=2eF$, and leaving out the electrode images,

$$U(r)=-\frac Ar-pr .$$

The top of the barrier is where the slope vanishes:

$$\frac{A}{r_*^2}-p=0,\qquad r_*=\sqrt{\frac Ap},\qquad U(r_*)=-2\sqrt{Ap}.$$

Subtracting the starting energy $U(d)=-A/d-pd$ gives the electrostatic escape barrier:

$$\begin{aligned}
B_F&=B_0-2\sqrt{Ap}+pd\\
&=\left(\sqrt{\frac Ad}-\sqrt{pd}\right)^2 .
\end{aligned}$$

This holds while $r_*>d$. For weak fields the first correction is $-2\sqrt{Ap}$, proportional to $\sqrt F$ and not to $F$. An expansion in powers of $F$ fails because the barrier top moves to infinity as the field goes to zero. The linear term $pd$ is the next one, and it has the opposite sign because the field also lowers the starting point.

Take $F=2$ MV/cm, which puts 1 V across the 5 nm film. Then $p=0.40$ eV/nm, $r_*=\sqrt{0.1309/0.40}=0.572$ nm, and

$$B_F=0.595-0.458+0.088=0.225\ \text{eV}.$$

The first correction alone would give 0.137 eV, so the linear term is needed at this field. The field removes more than half of the electrostatic barrier for this direction of pull. The energy barrier of each atomic hop comes in addition and is not estimated here. Since $r_*$ is less than three bond lengths, the smooth energy curve is itself a rough description of motion between discrete sites.

## Which neighbour, and at what temperature

In ideal cubic fluorite, with lattice constant $a$, the four cations nearest to an oxygen site lie at $d=\sqrt3\,a/4$. The next twelve lie at $\sqrt{11}\,a/4=\sqrt{11/3}\,d=0.421$ nm. There the continuum binding is $0.1309/0.421=0.311$ eV, so the nearest shell is favoured by 0.284 eV. The short-range model with $\lambda=0.10$ nm adds 0.26 eV in the nearest shell and only about 0.02 eV in the second, which strengthens this preference. The rigid-ion lattice mentioned above, however, lowers the nearest-shell attraction and raises the second-shell one, which weakens the preference, and strain from size mismatch has been left out altogether. The estimate cannot decide which shell a particular dopant prefers.

To compare the binding with thermal energy, keep the permittivity at 22 for both temperatures. At 358 K, a warm operating device, $B_0/k_BT=19.3$. At 1200 K, a hot anneal, it is 5.8, and the Boltzmann factor $e^{B_0/k_BT}$ falls from $2.4\times10^8$ to about 320. This factor is not the ratio of bound to free vacancies, which also depends on how many dopants and sites are available. In this model pairs are strongly favoured during operation and much less so during the anneal.

The attraction equals $k_BT$ at the radius $A/k_BT$, which is 1.27 nm at 1200 K. The picture of an isolated pair needs fewer than about one dopant in a sphere of that radius:

$$n_D\lesssim\frac{3}{4\pi(1.27\ \text{nm})^3}\approx0.12\ \text{nm}^{-3}.$$

The cation density of the ideal lattice is 30.5 nm$^{-3}$, so the limit is about 0.4% of the cations. This marks where the isolated-pair picture fails outright, not where screening by other defects begins. Mobile charges of density $n_i$ and charge $z_i$ screen over a length $1/\kappa$, with $\kappa^2=4\pi C\sum_i n_iz_i^2/(\varepsilon k_BT)$, and in bulk they lower the binding by about $A\kappa$, which grows only as the square root of the density. Take one vacancy per two dopants, eight oxygen sites next to each dopant, single pairs in equilibrium at 1200 K, and let only the free vacancies screen. In bulk $A\kappa$ is then about 0.05 eV at 0.04% of the cations. At 0.4% it is 0.09 eV, or about 0.12 eV once the weaker binding is allowed to free more vacancies, but there $\kappa A/k_BT\approx1$ and linear screening gives only a rough size. In the 5 nm film $1/\kappa$, 1 to 3 nm, is comparable with the thickness and the two reductions do not add: at mid-film the mobile vacancies lower the binding beyond the 0.036 eV electrode term by about 0.02 eV at 0.04% and 0.05 to 0.07 eV at 0.4%. At 358 K the radius $A/k_BT$ is 4.24 nm, close to the film thickness, and the one-dopant limit drops to about 0.01% of the cations.

## Beside a real gate stack

A permittivity near 20 and a thickness of a few nanometres are roughly typical of hafnia films, and 2 MV/cm is a plausible operating field. Real films may be monoclinic, amorphous or mixed, so both distance and permittivity vary from site to site; the ranges tried above move the result by 0.1 to 0.2 eV, and permittivities of 16 and 30 would give 0.82 and 0.44 eV. Many stacks have silicon and a thin silicon oxide layer on one side, which changes the 0.036 eV electrode term and can reverse it: with 1 nm of permittivity 3.9 backed by a conductor, the binding falls by 0.024 eV at mid-film but rises by about 0.04 eV at 0.5 nm from the interlayer. A vacancy that traps one electron has charge $+1$, and its continuum attraction halves to 0.30 eV. Ferroelectric hafnia is often doped at several percent, well above the isolated-pair limit at 1200 K, and the resulting shift is not computed here.

The assumption under most strain is that of a local, linear continuum at one bond length. In the illustrative $\varepsilon(k)$, giving up locality moved the number from 0.6 eV to between 0.62 and 1.37 eV for the screening lengths tried; that form can only raise it, whereas a discrete rigid-ion lattice lowered the nearest-shell value by 10 to 15%. Linearity is doubtful as well: the vacancy's continuum field at the dopant is

$$\frac{2(1.4400)}{22(0.22)^2}=2.70\ \text{V/nm}=27\ \text{MV/cm},$$

more than ten times the applied field. Size mismatch and chemical bonding add contributions that electrostatics cannot supply. The value 0.6 eV is the electrostatic scale of the attraction. A binding energy for a named dopant needs an atomistic calculation with relaxed ions.

The numerical output below lists the main values used here.

## Computed results

```
Distance d: 0.22 nm; static permittivity: 22
Effective charges: vacancy +2 e, dopant -1 e
e^2/(4 pi eps0): 1.4400 eV nm
Pair energy without screening: -13.09 eV
A = B d: 0.1309 eV nm
Binding energy B: 0.595 eV = 0.0219 hartree
W from integrated field overlap: -0.595 eV
B with permittivity 18: 0.727 eV
B with permittivity 26: 0.503 eV
B with distance 0.20 nm: 0.655 eV
B with distance 0.24 nm: 0.545 eV
Electronic permittivity: 4.5
B with electronic screening only: 2.91 eV
B with screening length 0.05 nm: 0.62 eV
B with screening length 0.10 nm: 0.85 eV
B with screening length 0.20 nm: 1.37 eV
Vacancy field at dopant: 27.0 MV/cm
Cubic lattice constant for this d: 0.508 nm
Cations in first and second shell: 4, 12
Second-shell distance: 0.421 nm
B in second shell: 0.311 eV; first minus second: 0.284 eV
Film thickness: 5.0 nm; applied field: 2.0 MV/cm
Voltage across film: 1.00 V
Force on vacancy, 2eF: 0.40 eV/nm
Barrier top in field: 0.572 nm
Electrostatic escape barrier in field: 0.225 eV
B between metal electrodes: 0.559 eV
Reduction by electrodes: 0.036 eV
Simple estimate of that reduction: 0.036 eV
At 358 K: kT = 0.0309 eV, B/kT = 19.3
  exp(B/kT) = 2.4e+08, A/kT = 4.24 nm
At 1200 K: kT = 0.1034 eV, B/kT = 5.8
  exp(B/kT) = 3.2e+02, A/kT = 1.27 nm
Cation density: 30.5 per nm^3
Crowding dopant fraction at 1200 K: 0.39 % of cations
```
